# Acoustic-phonon scattering in one Fang–Howard subband: a program that tests the result

```python
# Result under test: elastic acoustic-phonon rate in one Fang-Howard subband,
#   1/tau = m D^2 kB T / (hbar^3 rho v^2) * (3 b / 16),  independent of energy.
# m: in-plane mass, D: deformation potential, rho: mass density,
# v: longitudinal sound speed, b: decay constant of the subband function
# zeta(z) = sqrt(b^3/2) z exp(-b z/2), z > 0.  SI units inside the program.
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize_scalar
from scipy.special import airy, ai_zeros

hbar, kB, e, m0, eps0 = sc.hbar, sc.k, sc.e, sc.m_e, sc.epsilon_0
meV = 1e-3 * e


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


# ---- rough round parameters, silicon-film regime ----
mass_t, mass_l = 0.2 * m0, 0.9 * m0     # in-plane mass, mass along z
D = 10 * e
rho, v_long, v_trans = 2300.0, 9000.0, 5000.0
T, field, film = 300.0, 5e7, 15e-9
sheet = 1e15                            # electrons per m^2
eps_film, eps_oxide = 12.0, 4.0
kT = kB * T

# ---- thermal variance of a quantum oscillator (hbar = M = omega = 1) ----
x = np.linspace(-15, 15, 801)
h = x[1] - x[0]
levels, states = eigh_tridiagonal(1 / h**2 + x**2 / 2,
                                  np.full(x.size - 1, -0.5 / h**2))
temp = 2.0
boltz = np.exp(-(levels - levels[0]) / temp)
variance = np.sum(boltz * (x**2 @ states**2)) / boltz.sum()
bose = 1 / np.expm1(1 / temp)
assert abs(variance / (bose + 0.5) - 1) < 2e-3
excess = variance / temp - 1            # beyond classical equipartition
assert abs(excess - 1 / (12 * temp**2)) < 2e-3

# ---- form factor from its definition, and overlap integral ----
z_s, b_s = sp.symbols("z b", positive=True)
density_s = b_s**3 / 2 * z_s**2 * sp.exp(-b_s * z_s)
assert sp.simplify(sp.integrate(density_s, (z_s, 0, sp.oo)) - 1) == 0
form_s = sp.integrate(sp.expand(density_s**2), (z_s, 0, sp.oo))
assert sp.simplify(form_s - 3 * b_s / 16) == 0


def overlap_sq(q, b):
    return (b**2 / (b**2 + q**2))**3


for q in (0.3, 1.0, 2.5):
    re = quad(lambda z: z**2 / 2 * np.exp(-z) * np.cos(q * z), 0, 60,
              limit=300)[0]
    im = quad(lambda z: z**2 / 2 * np.exp(-z) * np.sin(q * z), 0, 60,
              limit=300)[0]
    assert abs(re**2 + im**2 - overlap_sq(q, 1.0)) < 1e-8
parseval = quad(lambda q: overlap_sq(q, 1.0), -np.inf, np.inf)[0] / (2*np.pi)
assert abs(parseval - float(form_s.subs(b_s, 1))) < 1e-8


# ---- decay constant: minimize the energy in a uniform field ----
# length unit L = (hbar^2 / 2 m_z e F)^(1/3), energy unit e F L
def trial_energy(b):
    def integrand(z):
        slope = np.sqrt(b**3 / 2) * (1 - b * z / 2) * np.exp(-b * z / 2)
        return slope**2 + z * b**3 / 2 * z**2 * np.exp(-b * z)
    return quad(integrand, 0, 60 / b, limit=200)[0]


best = minimize_scalar(trial_energy, bounds=(0.5, 4), method="bounded",
                       options={"xatol": 1e-8})
L = (hbar**2 / (2 * mass_l * e * field))**(1 / 3)
b = (12 * mass_l * e * field / hbar**2)**(1 / 3)
assert abs(best.x / (b * L) - 1) < 1e-4

# ---- true triangular-well states by diagonalization ----
n_grid, box = 4000, 20.0
h = box / (n_grid + 1)
z = h * np.arange(1, n_grid + 1)
well, psi = eigh_tridiagonal(2 / h**2 + z, np.full(n_grid - 1, -1 / h**2),
                             select="i", select_range=(0, 5))
form_true = np.sum(psi[:, 0]**4) / h    # in units 1/L
root = ai_zeros(1)[0][0]
norm = quad(lambda s: airy(s + root)[0]**2, 0, 20)[0]
fourth = quad(lambda s: airy(s + root)[0]**4, 0, 20)[0]
assert abs(form_true / (fourth / norm**2) - 1) < 1e-3
assert well[0] < best.fun < 1.1 * well[0]

# ---- derived rate ----
form = 3 * b / 16


def elastic_rate(temperature):
    return mass_t * D**2 * kB * temperature * form / (hbar**3*rho*v_long**2)


# ---- golden rule with finite phonon energy and full Bose factor ----
node, weight = np.polynomial.legendre.leggauss(240)
node, weight = (node + 1) / 2, weight / 2


def full_rate(energy, temperature, sound, density, momentum=False):
    """Energy conservation fixes Q for each final k; q_z then follows."""
    k = np.sqrt(2 * mass_t * energy) / hbar
    ks = mass_t * sound / hbar
    assert k > 2 * ks
    k_high = np.sqrt(k**2 + 24 * ks * b)
    k_low = np.sqrt(max(0.0, k**2 - 24 * ks * b))
    total = 0.0
    # the integrand has a logarithmic peak at k +- 2 ks: cluster nodes there
    for start, stop, emitted in ((k + 2*ks, k, 0), (k + 2*ks, k_high, 0),
                                 (k - 2*ks, k, 1), (k - 2*ks, k_low, 1)):
        kp = (start + (stop - start) * node**3)[:, None]
        wk = (3 * node**2 * abs(stop - start) * weight)[:, None]
        Q = np.abs(kp**2 - k**2) / (2 * ks)
        ratio = (Q**2 - (k - kp)**2) / (4 * k * kp)
        phi_max = 2 * np.arcsin(np.sqrt(np.clip(ratio, 0, 1)))
        phi = phi_max * (1 - node[None, :]**2)
        wphi = 2 * phi_max * node[None, :] * weight[None, :]
        qz = np.sqrt(np.maximum(4*k*kp * (ratio - np.sin(phi/2)**2), 1e-6))
        number = 1 / np.expm1(hbar*sound*Q / (kB*temperature)) + emitted
        loss = 1 - kp / k * np.cos(phi) if momentum else 1.0
        total += np.sum(wk * wphi * kp * Q**2 * overlap_sq(qz, b)
                        * number * loss / qz)
    return total * D**2 / (2 * np.pi**2 * density * hbar * sound**2)


slow = 0.02                             # slower sound, same rho v^2
worst = 0.0
for energy in (0.2 * kT, kT, 4 * kT):
    for momentum in (False, True):
        r = full_rate(energy, T, slow * v_long, rho / slow**2, momentum)
        worst = max(worst, abs(r / elastic_rate(T) - 1))
assert worst < 5e-3                     # quadrature, cutoff in Q, residual phonon energy

real = [full_rate(f * kT, T, v_long, rho) / elastic_rate(T)
        for f in (0.2, 1, 3)]
cold = [full_rate(kB * t, t, v_long, rho) / elastic_rate(t) for t in (77, 20)]
assert abs(real[1] - 1) < 0.05 and cold[1] < 0.7

rate = elastic_rate(T)
tau = 1 / rate
mobility = e * tau / mass_t

# ---- sizes of neglected effects ----
unit = e * field * L
ladder = well * unit
ladder2 = well * unit * (mass_l / mass_t)**(1 / 3)
pop = 2 * mass_t * np.exp(-(ladder - ladder[0]) / kT)
pop2 = 4 * np.sqrt(mass_t*mass_l) * np.exp(-(ladder2 - ladder[0]) / kT)
everyone = pop.sum() + pop2.sum()

phi = (np.arange(400) + 0.5) * np.pi / 400
angle_w = (1 - np.cos(phi)) / 400
u = (np.arange(800) + 0.5) * np.pi / 1600
u_w = np.cos(u)**4 / np.sum(np.cos(u)**4)
xi_d, xi_u = 1 * e, 9 * e               # xi_d + xi_u = D


def anisotropic_ratio(energy):
    q = 2 * np.sqrt(2*mass_t*energy) / hbar * np.sin(phi / 2)
    qz = b * np.tan(u)
    c2 = qz[None, :]**2 / (q[:, None]**2 + qz[None, :]**2)
    coupling = ((xi_d + xi_u * c2)**2
                + xi_u**2 * c2 * (1 - c2) * (v_long / v_trans)**2) / D**2
    return angle_w @ coupling @ u_w


q_screen = e**2 * sheet / ((eps_film + eps_oxide) * eps0 * kT)
q_th = 2 * np.sqrt(2 * mass_t * kT) / hbar * np.sin(phi / 2)
screen_ratio = np.sum(angle_w / (1 + q_screen / q_th)**2)

E_opt, D_opt = 60 * meV, 1e11 * e       # one intervalley phonon, J and J/m
n_opt = 1 / np.expm1(E_opt / kT)
opt_rate = 2 * n_opt * D_opt**2 * mass_t * form / (2 * hbar * rho * E_opt)

states_2d = 4 * mass_t * kT / (2 * np.pi * hbar**2)
m_ox, barrier = 0.5 * m0, 3 * e
kappa = np.sqrt(2 * m_ox * barrier) / hbar
leak = b**3 / 2 * (m_ox / mass_l)**2 / (2 * kappa**3)

print("INPUTS (rough round values)")
show("in-plane mass", mass_t / m0, "m0")
show("mass along z", mass_l / m0, "m0")
show("deformation potential D", D / e, "eV")
show("mass density", rho, "kg/m^3")
show("longitudinal sound speed", v_long, "m/s")
show("temperature", T, "K")
show("field", field / 1e8, "MV/cm")
show("film thickness", film * 1e9, "nm")
show("sheet density", sheet / 1e4, "cm^-2")
print("RESULTS")
show("thermal energy kT", kT / meV, "meV")
show("b", b * 1e-9, "nm^-1")
show("mean depth 3/b", 3e9 / b, "nm")
show("form factor 3b/16", form * 1e-9, "nm^-1")
show("acoustic rate", rate * 1e-12, "ps^-1")
show("lifetime", tau * 1e12, "ps")
show("acoustic-limited mobility", mobility * 1e4, "cm^2/Vs")
print("TESTS")
show("oscillator variance excess at x=0.5", excess)
show("worst slow-sound deviation from formula, with cutoff in Q", worst, "", 2)
print("NEGLECTED EFFECTS")
show("phonon energy hbar v b", hbar * v_long * b / meV, "meV")
for f, r in zip((0.2, 1, 3), real):
    show(f"full/elastic rate, 300 K, E={f} kT", r)
for t, r in zip((77, 20), cold):
    show(f"full/elastic rate, {t} K, E=kT", r)
show("trial energy / true ground energy", best.fun / well[0])
show("true-well / trial form factor", form_true / L / form)
show("first subband spacing", (ladder[1] - ladder[0]) / meV, "meV")
show("other ladder offset", (ladder2[0] - ladder[0]) / meV, "meV")
show("share in lowest subband", pop[0] / everyone)
show("share in higher subbands, same ladder", pop[1:].sum() / everyone)
show("share in other ladder", pop2.sum() / everyone)
show("coupling input Xi_d", xi_d / e, "eV")
show("coupling input Xi_u", xi_u / e, "eV")
show("transverse sound speed", v_trans, "m/s")
show("anisotropic/isotropic rate, E=kT", anisotropic_ratio(kT))
show("anisotropic/isotropic rate, E=3kT", anisotropic_ratio(3 * kT))
show("relative permittivity, film", eps_film)
show("relative permittivity, oxide", eps_oxide)
show("screening wavenumber", q_screen * 1e-9, "nm^-1")
show("screened/unscreened rate, E=kT", screen_ratio)
show("intervalley phonon energy", E_opt / meV, "meV")
show("intervalley coupling", D_opt / e * 1e-9, "eV/nm")
show("intervalley/acoustic mean rate", opt_rate / rate)
show("sheet density / thermal state density", sheet / states_2d)
show("electron field / applied field", e*sheet/(eps_film*eps0)/field)
show("oxide barrier", barrier / e, "eV")
show("oxide mass", m_ox / m0, "m0")
show("oxide probability from trial slope, about threefold too high", leak, "", 2)
show("potential drop across film", field * film, "V")
print("done: every assertion held")
```

Printed output:

```
INPUTS (rough round values)
in-plane mass: 0.2 m0
mass along z: 0.9 m0
deformation potential D: 10 eV
mass density: 2300 kg/m^3
longitudinal sound speed: 9000 m/s
temperature: 300 K
field: 0.5 MV/cm
film thickness: 15 nm
sheet density: 1e+11 cm^-2
RESULTS
thermal energy kT: 25.85 meV
b: 1.921 nm^-1
mean depth 3/b: 1.562 nm
form factor 3b/16: 0.3601 nm^-1
acoustic rate: 3.193 ps^-1
lifetime: 0.3132 ps
acoustic-limited mobility: 2754 cm^2/Vs
TESTS
oscillator variance excess at x=0.5: 0.02072
worst slow-sound deviation from formula, with cutoff in Q: 1.9e-06
NEGLECTED EFFECTS
phonon energy hbar v b: 11.38 meV
full/elastic rate, 300 K, E=0.2 kT: 0.7874
full/elastic rate, 300 K, E=1 kT: 0.9995
full/elastic rate, 300 K, E=3 kT: 1.005
full/elastic rate, 77 K, E=kT: 0.8078
full/elastic rate, 20 K, E=kT: 0.3149
trial energy / true ground energy: 1.059
true-well / trial form factor: 1.225
first subband spacing: 82.77 meV
other ladder offset: 71.99 meV
share in lowest subband: 0.765
share in higher subbands, same ladder: 0.03365
share in other ladder: 0.2014
coupling input Xi_d: 1 eV
coupling input Xi_u: 9 eV
transverse sound speed: 5000 m/s
anisotropic/isotropic rate, E=kT: 0.7578
anisotropic/isotropic rate, E=3kT: 0.583
relative permittivity, film: 12
relative permittivity, oxide: 4
screening wavenumber: 0.04375 nm^-1
screened/unscreened rate, E=kT: 0.8665
intervalley phonon energy: 60 meV
intervalley coupling: 100 eV/nm
intervalley/acoustic mean rate: 0.2463
sheet density / thermal state density: 0.02315
electron field / applied field: 0.03016
oxide barrier: 3 eV
oxide mass: 0.5 m0
oxide probability from trial slope, about threefold too high: 0.0022
potential drop across film: 0.75 V
done: every assertion held
```
